# Second-Order Valley-Transfer Piezoresistance of Nondegenerate n-Type Silicon under [001] Stress: test program

```python
"""Quadratic piezoresistance of nondegenerate n-type silicon, stress X along [001].

Result under test: R/R0 = 1 + A X + B X^2 + O(X^3), with
  current along stress : A = -(2a/3)s + 2 S11
                         B = (a/9)(1+4a)s^2 - (4a/3) S11 s + S11^2
  current across stress: A = (a/3)s + 2 S12
                         B = -(a/18)(1-2a)s^2 + (2a/3) S12 s + S12^2
K = mu_t/mu_l (mobility ratio inside one valley), a = (K-1)/(2K+1),
s = Xi_u (S11-S12)/(kB T), S11 and S12 = elastic compliances, tension positive.
Electron number and the mobilities of each valley are held fixed.
Material parameters are rough typical values for silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, fsolve

q, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
T = 300.0
kT = kB * T
ml, mt = 0.92 * m0, 0.19 * m0
md = (ml * mt**2) ** (1 / 3)
xi_u, xi_d = 9.0 * q, 1.0 * q
C11, C12 = 166e9, 64e9
tau0 = 0.18e-12
donors = 1e22
length, width, height = 100e-6, 10e-6, 2e-6
X = 100e6
S11 = (C11 + C12) / ((C11 - C12) * (C11 + 2 * C12))
S12 = -C12 / ((C11 - C12) * (C11 + 2 * C12))


def coefficients(K, temperature=T):
    """Derived formulas: A and B along the stress, A and B across it."""
    a = (K - 1) / (2 * K + 1)
    s = xi_u * (S11 - S12) / (kB * temperature)
    return np.array([
        -2 * a * s / 3 + 2 * S11,
        a * (1 + 4 * a) * s**2 / 9 - 4 * a * S11 * s / 3 + S11**2,
        a * s / 3 + 2 * S12,
        -a * (1 - 2 * a) * s**2 / 18 + 2 * a * S12 * s / 3 + S12**2])


# ---- Independent road: Boltzmann equation summed over k-space, deformed bar
k_axis = np.linspace(-7, 7, 41) * np.sqrt(ml * kT) / hbar
k_grid = np.meshgrid(k_axis, k_axis, k_axis, indexing="ij")


def bar_resistance(stress, current_axis, tau_ratio=1.0):
    """tau_ratio = relaxation time along a valley axis / across it."""
    stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
    strain = np.linalg.solve(stiffness, [0.0, 0.0, stress])
    edges = np.array([width, height, height])
    edges[(current_axis + 1) % 3] = width
    edges[(current_axis + 2) % 3] = height
    edges[current_axis] = length
    electron_count = donors * np.prod(edges)
    edges = edges * (1 + strain)
    density = electron_count / np.prod(edges)
    total, response = 0.0, 0.0
    for valley in range(3):
        mass = [ml if i == valley else mt for i in range(3)]
        energy = sum((hbar * k_grid[i])**2 / (2 * mass[i]) for i in range(3))
        energy = energy + xi_d * strain.sum() + xi_u * strain[valley]
        occupation = np.exp(-energy / kT)
        velocity = hbar * k_grid[current_axis] / mass[current_axis]
        tau = tau0 * (tau_ratio if valley == current_axis else 1.0)
        total += occupation.sum()
        response += tau * (velocity**2 * occupation).sum() / kT
    conductivity = q**2 * density * response / total
    area = np.prod(edges) / edges[current_axis]
    return edges[current_axis] / (conductivity * area)


def differentiate(current_axis, tau_ratio):
    h = 20e6
    r = [bar_resistance(j * h, current_axis, tau_ratio) for j in range(-2, 3)]
    first = (r[0] - 8 * r[1] + 8 * r[3] - r[4]) / (12 * h)
    second = (-r[0] + 16 * r[1] - 30 * r[2] + 16 * r[3] - r[4]) / (12 * h**2)
    return [first / r[2], second / (2 * r[2])]


K = ml / mt
K_aniso = K / 1.2
for tau_ratio, ratio in ((1.0, K), (1.2, K_aniso)):
    numeric = np.array(differentiate(2, tau_ratio) + differentiate(0, tau_ratio))
    assert np.allclose(numeric, coefficients(ratio), rtol=1e-3, atol=0)
    if tau_ratio == 1.0:
        numeric_iso = numeric
A_L, B_L, A_T, B_T = coefficients(K)

# The remainder after the quadratic term must scale as the cube of the stress
R0 = bar_resistance(0.0, 2)
rest = [bar_resistance(x, 2) / R0 - 1 - A_L * x - B_L * x**2
        for x in (20e6, 10e6)]
assert abs(rest[0] / rest[1] - 8) < 0.5

# ---- Symbolic differentiation of the Boltzmann-weighted resistance
x, Ks, ss, c11, c12, g = sp.symbols("x K s c11 c12 g", positive=True)
boltz = sp.exp(-ss * x)
mob_z = (boltz + 2 * Ks) / (boltz + 2)
mob_x = (boltz * Ks + 1 + Ks) / (boltz + 2)
asym = (Ks - 1) / (2 * Ks + 1)
for mob, comp, want in (
        (mob_z, c11, asym * (1 + 4 * asym) * ss**2 / 9
         - 4 * asym * c11 * ss / 3 + c11**2),
        (mob_x, c12, -asym * (1 - 2 * asym) * ss**2 / 18
         + 2 * asym * c12 * ss / 3 + c12**2)):
    res = (1 + comp * x)**2 * mob.subs(x, 0) / mob
    assert sp.simplify(sp.diff(res, x, 2).subs(x, 0) / 2 - want) == 0
# Even term of the population: present for 1 pair against 2, absent for 1 to 1
share = boltz / (boltz + g)
curve = sp.diff(share, x, 2).subs(x, 0) / (2 * ss**2)
assert sp.simplify(curve.subs(g, 2) - sp.Rational(1, 27)) == 0
assert sp.simplify(curve.subs(g, 1)) == 0


# ---- Full stress dependence and the neglected effects
def resist(e_z, e_x, w, tau_z=1.0, tau_xy=1.0):
    """Relative resistances (along, across); w = electron share of z pair."""
    along = w * tau_z / ml + (1 - w) * tau_xy / mt
    across = w * tau_z / mt + (1 - w) * tau_xy * (1 / ml + 1 / mt) / 2
    return np.array([(1 + e_z)**2 / along, (1 + e_x)**2 / across])


def splitting(stress):
    return xi_u * (S11 - S12) * stress


def pair_share(gap):
    return 1 / (1 + 2 * np.exp(gap / kT))


def fixed_mobility(stress):
    return resist(S11 * stress, S12 * stress, pair_share(splitting(stress)))


def odd_even(model):
    """Odd and even parts of R/R0 - 1 at +X and -X: odd L, even L, odd T, even T."""
    plus, zero, minus = model(X), model(0.0), model(-X)
    odd, even = (plus - minus) / (2 * zero), (plus + minus) / (2 * zero) - 1
    return np.array([odd[0], even[0], odd[1], even[1]])


base = odd_even(fixed_mobility)
for i, axis in enumerate((2, 0)):
    bte = bar_resistance(X, axis) / bar_resistance(0.0, axis)
    assert abs(bte - (fixed_mobility(X) / fixed_mobility(0.0))[i]) < 1e-6

# Phonon scattering: acoustic, g-type (same axis), f-type (other axes)
mass_density, sound, acoustic_pot = 2330.0, 9.0e3, 9.0 * q
E = np.linspace(0, 30 * kT, 200001)


def integrate(y):
    return (y.sum() - 0.5 * (y[0] + y[-1])) * (E[1] - E[0])


def intervalley(gap, finals, phonon_eV, coupling):
    """Rate into valleys whose minimum lies higher by gap; coupling in eV/m."""
    w_ph = phonon_eV * q
    number = 1 / np.expm1(w_ph / kT)
    factor = (finals * (coupling * q)**2 * md**1.5
              / (np.sqrt(2) * np.pi * mass_density * hbar**2 * w_ph))
    absorb = np.sqrt(np.maximum(E + w_ph - gap, 0))
    emit = np.sqrt(np.maximum(E - w_ph - gap, 0))
    return factor * (number * absorb + (number + 1) * emit)


def f_rate(gap, finals, coupling):
    return sum(intervalley(gap, finals, ph, coupling) for ph in (0.047, 0.059))


def valley_taus(gap, coupling):
    """Mean relaxation times of z and x,y valleys; gap = E_z - E_x."""
    common = (np.sqrt(2) * md**1.5 * kT * acoustic_pot**2 * np.sqrt(E)
              / (np.pi * hbar**4 * mass_density * sound**2))
    common = common + intervalley(0.0, 1, 0.062, 1.1e11)
    rate_z = common + f_rate(-gap, 4, coupling)
    rate_xy = common + f_rate(gap, 2, coupling) + f_rate(0.0, 2, coupling)
    weight = E**1.5 * np.exp(-E / kT)
    return [integrate(weight / r) / integrate(weight) for r in (rate_z, rate_xy)]


def with_scattering(coupling):
    def model(stress):
        gap = splitting(stress)
        return resist(S11 * stress, S12 * stress, pair_share(gap),
                      *valley_taus(gap, coupling))
    return model


thermal = np.sqrt(E) * np.exp(-E / kT)
gap_X = splitting(X)
out_of_z = 2 * np.exp(-gap_X / kT) * integrate(thermal * f_rate(-gap_X, 4, 2e10))
into_z = 4 * integrate(thermal * f_rate(gap_X, 2, 2e10))
assert abs(out_of_z / into_z - 1) < 1e-4      # detailed balance
assert np.allclose(odd_even(with_scattering(0.0)), base, atol=1e-9)
f_weak, f_strong = 2e10, 4e10
mob_of = [q * valley_taus(0.0, c)[0] * (1 / ml + 2 / mt) / 3 * 1e4
          for c in (f_weak, f_strong)]

# Fermi statistics
valley_dos = 2 * (md * kT / (2 * np.pi * hbar**2)) ** 1.5
t = np.linspace(0, 7, 701)


def fermi_half(eta):
    y = 2 * t**2 / (np.exp(t**2 - eta) + 1)
    return 2 / np.sqrt(np.pi) * y.sum() * (t[1] - t[0])


def with_fermi(stress, density=donors):
    d = splitting(stress) / kT
    eta = brentq(lambda u: np.log((fermi_half(u - d) + 2 * fermi_half(u))
                                  * 2 * valley_dos / density), -30, 5)
    z, xy = fermi_half(eta - d), 2 * fermi_half(eta)
    return resist(S11 * stress, S12 * stress, z / (z + xy))


assert np.allclose(odd_even(lambda p: with_fermi(p, 1e18)), base, atol=1e-6)


# Incomplete ionisation: six donor states mixed by valley-orbit coupling
def ionised_fraction(stress):
    shift = np.array([0, 0, 0, 0, 1, 1]) * splitting(stress)
    mix = 0.002 * q * (np.ones((6, 6)) - np.eye(6))
    levels = np.linalg.eigvalsh(np.diag(shift - 0.035 * q) - mix)
    c = (2 * np.exp(-levels / kT).sum()
         / (valley_dos * np.exp(-shift / kT).sum()))
    return (np.sqrt(1 + 4 * c * donors) - 1) / (2 * c * donors)


def with_freezeout(stress):
    return fixed_mobility(stress) / ionised_fraction(stress)


# Nonlinear elasticity with third-order constants (GPa), load per initial area
C111, C112, C123 = -800.0, -450.0, -75.0


def with_nonlinear_elasticity(stress):
    def balance(u):
        stretch = 1 + 1e-3 * np.array([u[0], u[0], u[1]])
        n = (stretch**2 - 1) / 2

        def force(i, j, k):
            return stretch[i] * (
                C11 / 1e9 * n[i] + C12 / 1e9 * (n[j] + n[k]) + C111 * n[i]**2 / 2
                + C112 / 2 * (2 * n[i] * (n[j] + n[k]) + n[j]**2 + n[k]**2)
                + C123 * n[j] * n[k])
        return [force(0, 1, 2), force(2, 0, 1) - stress / 1e9]
    start = [S12 * stress * 1e3, S11 * stress * 1e3]
    solution = fsolve(balance, start, xtol=1e-12)
    assert np.max(np.abs(balance(solution))) < 1e-10
    e_x, e_z = 1e-3 * solution
    return resist(e_z, e_x, pair_share(xi_u * (e_z - e_x)))


# ---- Printed numbers
a = (K - 1) / (2 * K + 1)
s = xi_u * (S11 - S12) / kT
d = s * X
mobility = q * tau0 * (1 / ml + 2 / mt) / 3
print(f"temperature {T:.0f} K, kT = {kT/q*1e3:.3f} meV")
print(f"masses: ml = {ml/m0:.2f} m0, mt = {mt/m0:.2f} m0; K = {K:.3f}, a = {a:.4f}")
print(f"Xi_u = {xi_u/q:.1f} eV, C11 = {C11/1e9:.0f} GPa, C12 = {C12/1e9:.0f} GPa")
print(f"S11 = {S11*1e9:.6f} 1/GPa, S12 = {S12*1e9:.6f} 1/GPa")
print(f"donors {donors/1e6:.1e} cm^-3, relaxation time {tau0*1e12:.2f} ps")
print(f"bar {length*1e6:.0f} x {width*1e6:.0f} x {height*1e6:.0f} um")
print(f"unstressed mobility {mobility*1e4:.0f} cm2/Vs")
print(f"unstressed resistivity {100/(q*donors*mobility):.4f} ohm cm")
print(f"unstressed resistance {R0/1e3:.3f} kohm")
print(f"s = {s*1e9:.4f} 1/GPa; stress X = {X/1e6:.0f} MPa")
print(f"valley splitting at +X {gap_X/q*1e3:.3f} meV, delta = {d:.4f}")
for sign in (1, -1):
    print(f"z-pair share at {sign*X/1e6:+.0f} MPa: full {pair_share(sign*gap_X):.5f},"
          f" second order {1/3 - 2*sign*d/9 + d*d/27:.5f}")
print(f"A along {A_L*1e9:.4f}, across {A_T*1e9:.4f} 1/GPa")
print(f"B along {B_L*1e18:.4f}, across {B_T*1e18:.5f} 1/GPa^2")
print(f"k-space B along {numeric_iso[1]*1e18:.4f}, across"
      f" {numeric_iso[3]*1e18:.5f} 1/GPa^2")
print(f"B along: population part {a*s*s/9*1e18:.4f}, inversion part"
      f" {4*a*a*s*s/9*1e18:.4f} 1/GPa^2")
print(f"B along: geometry part {(S11**2 - 4*a*S11*s/3)*1e18:.5f} 1/GPa^2")
print(f"B across: population part {-a*s*s/18*1e18:.5f}, inversion part"
      f" {a*a*s*s/9*1e18:.5f} 1/GPa^2")
print(f"B across: geometry part {(S12**2 + 2*a*S12*s/3)*1e18:.5f} 1/GPa^2")
print(f"(1+4a)/(4a) = {(1+4*a)/(4*a):.4f}")
print(f"stress where quadratic is 10% of linear, along:"
      f" {0.1*abs(A_L)/B_L/1e6:.1f} MPa")
for name, axis, A, B in (("along", 2, A_L, B_L), ("across", 0, A_T, B_T)):
    print(f"{name}: linear term at +X {100*A*X:.4f} %, quadratic {100*B*X*X:.4f} %")
    for p in (X, -X):
        full = bar_resistance(p, axis) / 1e3
        first, second = R0 / 1e3 * (1 + A * p), R0 / 1e3 * (1 + A * p + B * p * p)
        print(f"  R at {p/1e6:+.0f} MPa: full {full:.4f}, first order {first:.4f},"
              f" second order {second:.4f} kohm")
print("Odd and even parts of R/R0-1 at 100 MPa, in %:" if X == 100e6 else "Parts, %:")
print("  model: odd along, even along, odd across, even across")
for name, model in (
        ("fixed valley mobilities", fixed_mobility),
        ("f scattering, weak", with_scattering(f_weak)),
        ("f scattering, strong", with_scattering(f_strong)),
        ("Fermi statistics", with_fermi),
        ("donor freeze-out", with_freezeout),
        ("nonlinear elasticity", with_nonlinear_elasticity)):
    print(f"  {name}: " + ", ".join(f"{100*v:.4f}" for v in odd_even(model)))
print(f"f couplings: weak {f_weak/1e10:.0f}e8, strong {f_strong/1e10:.0f}e8 eV/cm")
print(f"phonon-limited mobility: weak f {mob_of[0]:.0f},"
      f" strong f {mob_of[1]:.0f} cm2/Vs")
print(f"neutral donors without stress {100*(1-ionised_fraction(0.0)):.2f} %")
other = coefficients(K_aniso)
print(f"tau_l/tau_t = 1.2 (K = {K_aniso:.3f}): B along {other[1]*1e18:.4f},"
      f" across {other[3]*1e18:.5f} 1/GPa^2")
hot = coefficients(K, 400.0)
print(f"at 400 K: A along {hot[0]*1e9:.4f} 1/GPa, B along {hot[1]*1e18:.4f} 1/GPa^2")
print("every check passed")
```

Printed output:

```
temperature 300 K, kT = 25.852 meV
masses: ml = 0.92 m0, mt = 0.19 m0; K = 4.842, a = 0.3596
Xi_u = 9.0 eV, C11 = 166 GPa, C12 = 64 GPa
S11 = 0.007670 1/GPa, S12 = -0.002134 1/GPa
donors 1.0e+16 cm^-3, relaxation time 0.18 ps
bar 100 x 10 x 2 um
unstressed mobility 1226 cm2/Vs
unstressed resistivity 0.5093 ohm cm
unstressed resistance 25.464 kohm
s = 3.4131 1/GPa; stress X = 100 MPa
valley splitting at +X 8.824 meV, delta = 0.3413
z-pair share at +100 MPa: full 0.26222, second order 0.26180
z-pair share at -100 MPa: full 0.41294, second order 0.41349
A along -0.8029, across 0.4049 1/GPa
B along 1.1225, across -0.06709 1/GPa^2
k-space B along 1.1225, across -0.06709 1/GPa^2
B along: population part 0.4655, inversion part 0.6695 1/GPa^2
B along: geometry part -0.01249 1/GPa^2
B across: population part -0.23273, inversion part 0.16738 1/GPa^2
B across: geometry part -0.00174 1/GPa^2
(1+4a)/(4a) = 1.6952
stress where quadratic is 10% of linear, along: 71.5 MPa
along: linear term at +X -8.0291 %, quadratic 1.1225 %
  R at +100 MPa: full 23.6863, first order 23.4198, second order 23.7056 kohm
  R at -100 MPa: full 27.8139, first order 27.5089, second order 27.7947 kohm
across: linear term at +X 4.0485 %, quadratic -0.0671 %
  R at +100 MPa: full 26.4688, first order 26.4953, second order 26.4782 kohm
  R at -100 MPa: full 24.4264, first order 24.4334, second order 24.4163 kohm
Odd and even parts of R/R0-1 at 100 MPa, in %:
  model: odd along, even along, odd across, even across
  fixed valley mobilities: -8.1047, 1.1221, 4.0103, -0.0658
  f scattering, weak: -9.0892, 1.3398, 4.4774, -0.0824
  f scattering, strong: -10.7442, 1.7125, 5.2602, -0.2646
  Fermi statistics: -8.1036, 1.1218, 4.0098, -0.0658
  donor freeze-out: -8.1047, 1.1220, 4.0103, -0.0660
  nonlinear elasticity: -8.1067, 1.1294, 4.0105, -0.0693
f couplings: weak 2e8, strong 4e8 eV/cm
phonon-limited mobility: weak f 1786, strong f 1302 cm2/Vs
neutral donors without stress 1.66 %
tau_l/tau_t = 1.2 (K = 4.035): B along 1.0012, across -0.07325 1/GPa^2
at 400 K: A along -0.5983 1/GPa, B along 0.6291 1/GPa^2
every check passed
```
